# Choosing k-points for a tight-binding insulator in a finite electric field

Suppose the polarisation of a nitride-like insulator is wanted at 3 MV/cm, and a number $N$ of k-points along the field must be chosen. Without a field, a denser mesh costs time and does no harm. With a field there is also a ceiling: for the chain treated here a minimum still exists at $N=134$ and is gone at $N=145$. The choice of $N$ therefore needs both an error estimate and a stability limit, and both follow from how the field enters the calculation.

## The model, and why adding the potential fails

Take a chain of period $a$ with two sites per cell, at $0$ and $d$, with energies $-\Delta$ and $+\Delta$. The hopping is $t_1$ inside a cell and $t_2$ between cells. Electrons are independent, the ions are fixed, and the lower band is filled with both spins. With $H_k=e^{-ikx}He^{ikx}$ and $x$ diagonal in the sites, the off-diagonal element is $t_1e^{ikd}+t_2e^{ik(d-a)}$. Its squared modulus is $t_1^2+t_2^2+2t_1t_2\cos ka$, so the direct gap is

$$g(k)=2\sqrt{\Delta^2+t_1^2+t_2^2+2t_1t_2\cos ka}.$$

For positive hoppings the minimum lies at $k=\pi/a$ and equals $G=2\sqrt{\Delta^2+(t_1-t_2)^2}$. Differentiating $g^2$ twice there, where $g'=0$, gives $2GG''=8t_1t_2a^2$, so $G''=4t_1t_2a^2/G$.

An electron of charge $-e$ in a field $\mathcal E$ has potential energy $+e\mathcal Ex$. Adding this to $H$ destroys the periodicity. It also removes the ground state of the infinite chain, because an electron moved far enough towards negative $x$ repays any gap. What survives is the position of a localised orbital built from the filled band,

$$w(x)=\frac{a}{2\pi}\int dk\,e^{ikx}u_k(x).$$

Write $xe^{ikx}=-i\partial_ke^{ikx}$ and integrate by parts. The boundary term vanishes because $e^{ikx}u_k$ is periodic in $k$. Hence $xw$ has the same form as $w$ with $u_k$ replaced by $i\partial_ku_k$, and the centre is

$$X=\frac{a}{2\pi}\int dk\,A_k,\qquad A_k=\langle u_k|i\partial_ku_k\rangle .$$

On a mesh of spacing $b=2\pi/(Na)$, a derivative of separately computed states is meaningless, since their phases are arbitrary. For smooth phases, $S_j=\langle u_j|u_{j+1}\rangle\simeq1-ibA_j$, whose logarithm has imaginary part $-bA_j$. Therefore

$$X=-\frac{a}{2\pi}\,\mathrm{Im}\ln\prod_jS_j .$$

Each state enters once as a bra and once as a ket, so arbitrary phases cancel. The ring is closed with $u_{k+2\pi/a}=e^{-2\pi ix/a}u_k$. The quantity to minimise, per cell and spin, is the electric enthalpy

$$F=\frac1N\sum_j\langle u_j|H_j|u_j\rangle+e\mathcal EX .$$

As a test of sign and size, the shift of $X$ at 0.2 MV/cm is $-1.0247\times10^{-4}$ nm for $N=96$. Diagonalising open chains in a real linear potential gives $-1.0251\times10^{-4}$ nm per cell.

## What the minimiser must know

Diagonalising each $H_j$ separately is no longer enough, because the field couples neighbouring k-points. Let $v_j$ be the state orthogonal to $u_j$, and vary $u_j\to u_j+z_jv_j$. Normalisation factors are real and positive, so they do not affect the phase of $S_j$. Define

$$\lambda=\frac{Ne\mathcal Ea}{2\pi},\quad
\alpha_j=\frac{\langle u_j|v_{j+1}\rangle}{S_j},\quad
\beta_j=\frac{\langle v_j|u_{j+1}\rangle}{S_j},\quad
\rho_j=\frac{\langle v_j|v_{j+1}\rangle}{S_j}.$$

Then $NF=\sum_j\langle H_j\rangle-\lambda\sum_j\mathrm{Im}\ln S_j$, and $S_j$ is multiplied by $1+\beta_jz_j^*+\alpha_jz_{j+1}+\rho_jz_j^*z_{j+1}$.

At first order the field part containing $z_j$ is $-\lambda\,\mathrm{Im}(\beta_jz_j^*+\alpha_{j-1}z_j)$. Since $\mathrm{Im}\,w=\mathrm{Re}(-iw)$ and $\mathrm{Im}(\alpha z)=-\mathrm{Im}(\alpha^*z^*)$, this equals $2\,\mathrm{Re}[z_j^*(i\lambda/2)(\beta_j-\alpha_{j-1}^*)]$. The energy contributes $2\,\mathrm{Re}[z_j^*\langle v_j|H_j|u_j\rangle]$. The first-order change is thus $2\,\mathrm{Re}\sum_jz_j^*\gamma_j$ with

$$\gamma_j=\langle v_j|H_j|u_j\rangle+\frac{i\lambda}{2}\left(\beta_j-\alpha_{j-1}^*\right).$$

Equivalently, $\gamma_j$ is the component along $v_j$ of the vector

$$H_ju_j+\frac{i\lambda}{2}\left(\frac{u_{j+1}}{S_j}-\frac{u_{j-1}}{S_{j-1}^*}\right).$$

The bracket has zero overlap with $u_j$, because its two terms give $1-1$.

At second order, $\ln(1+\epsilon)=\epsilon-\epsilon^2/2$ turns the coefficient of $z_j^*z_{j+1}$ into $\kappa_j=\rho_j-\alpha_j\beta_j$. Expanding the normalised energy gives $D_j|z_j|^2$, with $D_j=\langle v_j|H_j|v_j\rangle-\langle u_j|H_j|u_j\rangle$. Together,

$$\delta^2(NF)=\sum_jD_j|z_j|^2-\lambda\sum_j\mathrm{Im}\left[\kappa_jz_j^*z_{j+1}-\tfrac12\beta_j^2z_j^{*2}-\tfrac12\alpha_j^2z_{j+1}^2\right].$$

For a trial state away from the minimum, the first derivative along a random direction is 0.42072 eV from the formula and from finite differences. The second derivative is 78.9034 eV from both.

A descent step is $z_j=-\tau\gamma_j/g_j$, with $0<\tau<1$ and $g_j=g(k_j)$. Its first-order effect, $-2\tau\sum_j|\gamma_j|^2/g_j$, is negative. One trap remains. The principal value of the logarithm can jump by $2\pi$, which changes $NF$ by $2\pi\lambda=Ne\mathcal Ea$ although the state has hardly moved. The change of phase is therefore accumulated link by link as $\sum_j\arg(S_j^{\rm new}/S_j^{\rm old})$. The algorithm is:

1. Start from the zero-field states and compute $\gamma_j$.
2. Try the descent step. Halve it until each link phase turns by less than one radian and the enthalpy falls by a set fraction of the first-order prediction, apart from a rounding allowance.
3. Repeat until $\gamma_j$ is negligible, or until the accumulated phase exceeds $2\pi$, which signals runaway.
4. For high precision, use Newton steps with the quadratic form above. Accept the state only if the lowest eigenvalue of that form is positive.

At a stationary state the orbitals' response does not change $F$ at first order, so $dF/d\mathcal E=eX$. At 10 MV/cm and $N=24$, both sides divided by $e$ give $-0.000796$ nm.

## Why the minimum disappears

Set the hoppings to zero. Then $u_j=(1,0)$, $v_j=(0,1)$, $\alpha_j=\beta_j=0$ and $D_j=G=2\Delta$. A mode $z_j=Ze^{iqj}$ gives

$$\delta^2(NF)=N|Z|^2(G-\lambda\sin q).$$

The closing condition multiplies $v$ by $e^{-2\pi id/a}$ and leaves $u$ unchanged, so $qN=-2\pi(d/a+m)$ with integer $m$. This is $q=2\pi D/(Na)$, where $D=-(d+ma)$ is the distance from the filled site to an empty one, counted down the potential. The energy gained by the transfer is

$$\lambda\sin q=e\mathcal E\,\frac{Na}{2\pi}\sin\frac{2\pi D}{Na}.$$

For $D\ll Na$ this is the true gain $e\mathcal ED$. On the ring it cannot exceed $e\mathcal ENa/2\pi$, reached at a quarter of the circumference. The finite mesh thus hides distant states from the electron, and this is what creates a minimum. Stability is lost when the best available transfer repays the gap.

For $N=8$ and $d/a=0.24/0.52$, the best distance is $D=1.54a$, with sine 0.935. With $G=3.38$ eV and $a=0.52$ nm, the threshold is $2\pi\times3.38/(8\times0.52\times0.935)=5.46$ V/nm, or 54.6 MV/cm. Following the minimum numerically gives the same field.

The minimum is a local one. In the flat-band case, raise the weight $s$ of the upper site from 0 to 1 with relative phase $qj$, where $0<q<\pi$. Each link phase, $\arg(1-s+se^{iq})$, grows from 0 to $q$. At $s=1$ the lower site is empty, so the relative phase may be replaced by $q'j$ with an allowed $-\pi<q'<0$. Lowering $s$ back to 0 adds a further $-q'>0$ per link. The band energy has returned to its initial value, while the total phase has grown by $N(q-q')$, a positive multiple of $2\pi$. Repeating the circuit lowers the enthalpy without limit.

## The threshold for a dispersive band

Now let the gap have one smooth minimum, and let $N$ be large with $\lambda$ of order $G$. The field is then of order $1/N$. It rotates the states by an angle of order $1/N$, so $D_j=g_j+O(1/N^2)$. The products of $\alpha_j$ and $\beta_j$ are also $O(1/N^2)$. The overlaps between the two orthonormal pairs at $j$ and $j+1$ form a unitary matrix, and $\kappa_j$ is its determinant divided by $S_j^2$. Hence $|\kappa_j|=1/|S_j|^2=1+O(1/N^2)$.

The phases of $\kappa_j$ can be absorbed into $v_j$, apart from one phase for the whole ring. That phase is negligible if the mode occupies a small part of the zone, as it does below. Put $z_j=i^jy_j$, which selects the most favourable phase advance. Then

$$\mathrm{Im}(z_j^*z_{j+1})=\mathrm{Re}(y_j^*y_{j+1})=\tfrac12\left(|y_j|^2+|y_{j+1}|^2-|y_{j+1}-y_j|^2\right),$$

and summing over the ring gives

$$\delta^2(NF)\simeq\sum_j\left[(g_j-\lambda)|y_j|^2+\frac{\lambda}{2}|y_{j+1}-y_j|^2\right].$$

Let $n$ count mesh points from the minimum, where $g\simeq G+\tfrac12G''b^2n^2$. For slowly varying $y$, the lowest eigenvalue $\mu$ obeys an oscillator equation,

$$-\frac{\lambda}{2}\frac{d^2y}{dn^2}+\frac12G''b^2n^2y=(\mu-G+\lambda)y .$$

Its lowest level is $\tfrac12b\sqrt{\lambda G''}$. The width in $n$ grows as $\sqrt N$: many mesh points, but a shrinking fraction of the zone, as assumed. Setting $\mu=0$ gives $\lambda=G+\tfrac12b\sqrt{\lambda G''}$. Replacing $\lambda$ by $G$ under the root costs only $O(1/N^2)$, so

$$\boxed{\mathcal E_c=\frac{2\pi G}{eNa}\left[1+\frac cN+O\!\left(\frac1{N^2}\right)\right],\qquad c=\frac{\pi}{a}\sqrt{\frac{G''}{G}}}$$

The maximum stable field is inverse in $N$ at leading order. The correction is positive because both costs in the quadratic form are positive: a spread-out mode samples larger gaps, and a confined one varies between neighbouring mesh points. In the lowest oscillator state the two contribute equally.

## Numbers for a nitride-like chain

Choose $a=0.52$ nm, $d=0.24$ nm, $\Delta=1.69$ eV, $t_1=1.3$ eV and $t_2=1.1$ eV. Then $G=3.404$ eV, $G''=0.4544$ eV nm² and $c=(\pi/0.52)\sqrt{0.4544/3.404}=2.21$.

| $N$ | $\mathcal E_c$ (MV/cm) | $e\mathcal E_cNa/(2\pi G)$ |
|---:|---:|---:|
| 12 | 31.3 | 0.913 |
| 24 | 17.7 | 1.034 |
| 48 | 8.90 | 1.038 |
| 96 | 4.38 | 1.021 |

The table is for a field along $+x$ and a mesh that contains $k=0$. The chain has no inversion centre, so the coarse-mesh values depend on the field direction: reversing it gives 0.923 at $N=12$ and 1.036 at $N=24$ in the third column. The fitted exponent over this range is $-0.95$. The third column is not monotonic, and the coarsest mesh falls below the leading law, so the large-$N$ expansion should not be trusted there. At the other end, eliminating the next order between $N=48$ and $96$ gives $c=2.25$, within 2% of the formula. With $\Delta=1.0$ eV and the other parameters unchanged, the scaled threshold at $N=96$ is 1.034, against $1+c/N=1.038$.

The mechanism also survives dispersion. At $N=48$ the critical mode, transformed to real space, is centred $-0.250$ ring lengths from the filled orbital. For $N=24$, descent from a slightly disturbed state finds the minimum at $0.95\,\mathcal E_c$. At $1.05\,\mathcal E_c$ it runs away, passing one polarisation quantum after 75 steps.

For the decision at 3 MV/cm, or 0.3 V/nm, solve the threshold for $N$. To first order in the correction,

$$N_{\max}\simeq\frac{2\pi G}{e\mathcal Ea}+c=\frac{2\pi\times3.404}{0.3\times0.52}+2.2\simeq139,$$

which agrees with the bracket of 134 and 145.

The error pulls the other way. With a cross-section $A_\perp=0.09$ nm² per chain, two spins give an induced polarisation $\delta P=-2e\,\delta X/(aA_\perp)$. It is 1.0274, 1.0493, 1.0551 and 1.0565 μC/cm² for the four meshes. The last two changes have the ratio 3.95, close to the factor 4 of a $1/N^2$ error. That power is expected: reversing the order of the mesh reverses the sign of the total phase, so for smooth bands the error series of $X$ contains even powers of $b$. Extrapolating with this law adds one third of the last change and gives 1.057 μC/cm². The mesh $N=48$ is then within 0.2% of the extrapolated value, and its threshold is about three times the working field. It is a sound choice here; at $N=200$ descent finds no minimum. The polarised state survives there only as a saddle point: Newton steps still reach it, with $\delta P=1.0569$ μC/cm², but the lowest eigenvalue of the quadratic form is negative and a slightly disturbed descent leaves it.

## What the ceiling means physically

$\mathcal E_c$ is a property of the mesh and must not be read as a breakdown field. In an infinite crystal any static field permits tunnelling from the filled to the empty band. At energy $\varepsilon$ from midgap the wave decays as $e^{-\eta x}$, and the field sweeps $\varepsilon$ through the gap with $dx=d\varepsilon/(e\mathcal E)$. The probability exponent $2\int\eta\,dx$ is therefore $2/(e\mathcal E)$ times the area enclosed by the curve $\eta(\varepsilon)$. Slicing that area the other way, with $k=\pi/a+i\eta$, gives

$$B=\frac{2}{e\mathcal E}\int_0^{\eta_m}d\eta\,\sqrt{G^2-8t_1t_2(\cosh\eta a-1)},$$

where the root vanishes at $\eta_m$. At 3 MV/cm, $B=46.2$. Since $B\propto1/\mathcal E$, halving the field should raise it by another 46.2; a transfer matrix through the tilted lattice gives 46.8. With one attempt per Bloch period, at $e\mathcal Ea/h=3.8\times10^{13}$ s⁻¹, and no further prefactor, the rate is about $3\times10^{-7}$ s⁻¹ per electron. Treating the polarised state as stationary is then reasonable. At the $N=24$ threshold, however, $B$ is only 7.8: the coarse mesh still returns a stable state where leakage is no longer negligible.

The gap and period are roughly those of GaN along its polar axis, and 3 MV/cm is roughly its breakdown field. The reduced mass, 0.17 electron masses, is roughly that of GaN's electrons paired with its heavy holes. Along this axis, however, the valence band that couples directly to the conduction band is a lighter one just below the top, with a reduced mass of roughly 0.08. The chain is not an atomistic model of GaN and does not predict its spontaneous polarisation. Its electronic permittivity, $1+3.98\simeq5.0$, is near the rough value 5.3, but the susceptibility is inversely proportional to the assumed cross-section, so this is no test of the model. The largest omission is the motion of the ions: with a static permittivity of 9.5 to 10.4 (the larger value is the one usually quoted along the polar axis), they add about 1.0 to 1.2 times the electronic response and so roughly double the induced polarisation. A rough thermal gap reduction of 0.07 eV up to 300 K lowers the leading $\mathcal E_c$ by 2%. Thermal carriers across the gap are negligible, with $e^{-G/2k_BT}\sim10^{-29}$. The tunnelling rate is far less certain. For small $\eta a$ the root in $B$ becomes $\sqrt{G^2-GG''\eta^2}$, which gives $B\simeq\pi G^{3/2}/(2e\mathcal E\sqrt{G''})$. Since $G''=\hbar^2/m$ for reduced mass $m$, $B$ scales roughly as $\sqrt m$ at fixed gap. A mass 20% smaller therefore lowers $B$ by about a tenth and raises the rate roughly a hundredfold. With the lighter GaN mass, about half that of the chain, $B$ falls by about 30% and the rate rises by a factor of order a million. The rate quoted above therefore belongs to the chain and is not an estimate for GaN. Impact ionisation, defects, local fields and electron interaction are absent, so nothing here predicts the failure field of a device.

In a three-dimensional crystal of independent electrons, $N$ counts points along the field. Each transverse k-point then carries its own string, and the string that loses stability first sets the ceiling. The full set of values is in the numerical output.

## Table of computed values

```
period 0.52 nm, site separation 0.24 nm, area 0.09 nm2
delta, t1, t2: 1.69, 1.3, 1.1 eV
minimum direct gap G: 3.4036 eV
gap curvature G'': 0.4544 eV nm2
reduced mass: 0.168 electron masses
gradient, formula: 0.42072 eV
gradient, finite difference: 0.42072 eV
second derivative, formula: 78.9034 eV
second derivative, finite diff.: 78.9034 eV
centre shift at 0.2 MV/cm, Berry N=96: -1.0247e-04 nm
centre shift at 0.2 MV/cm, open chain: -1.0251e-04 nm
dF/d(field) at 10 MV/cm, N=24: -0.000796 nm
centre X at 10 MV/cm, N=24: -0.000796 nm
flat bands N=8, E_c found: 54.5989 MV/cm
flat bands N=8, E_c formula: 54.5989 MV/cm
N=12: E_c 31.273 MV/cm, e E_c N a/(2 pi G) 0.9125
N=24: E_c 17.712 MV/cm, e E_c N a/(2 pi G) 1.0336
N=48: E_c 8.897 MV/cm, e E_c N a/(2 pi G) 1.0384
N=96: E_c 4.375 MV/cm, e E_c N a/(2 pi G) 1.0213
fitted exponent of E_c against N: -0.9506
correction c, formula: 2.2075
correction c, extrapolated from N=48,96: 2.2456
second model (delta 1.0 eV), gap: 2.0396 eV
second model N=96, scaled E_c found: 1.0337
second model N=96, 1 + c/N: 1.0384
critical mode shift N=48: -0.2500 ring lengths
descent at 0.95 E_c, N=24: minimum, 170 steps
descent at 1.05 E_c, N=24: runaway, 75 steps
phase gained in runaway: 1.039 quanta
device field: 3.0 MV/cm
N=12: induced polarisation 1.02741 uC/cm2
N=24: induced polarisation 1.04934 uC/cm2
N=48: induced polarisation 1.05509 uC/cm2
N=96: induced polarisation 1.05654 uC/cm2
ratio of successive polarisation changes: 3.950
electronic susceptibility, N=96: 3.978
largest usable N at device field, formula: 139.3
stable at N=134, not stable at N=145
tunnel exponent change 3 to 1.5 MV/cm, integral: 46.153
same from transfer matrix: 46.833
tunnel exponent at device field: 46.15
Bloch frequency at device field: 3.772e+13 1/s
tunnel rate estimate per electron: 3.41e-07 1/s
rate factor if reduced mass is 20% lower: 130.6
tunnel exponent at E_c of N=24: 7.82
rough GaN permittivities: static 9.5, electronic 5.3
ionic/electronic polarisation: 0.98
rough gap drop, 0 to 300 K: 0.07 eV
leading E_c change from it: -2.1 %
exp(-G/2kT) at 300 K: 2.6e-29
```
